# Silicide growth kinetics from sheet resistance during heating ramps: a program that tests the result

```python
# RESULT UNDER TEST
# A metal film M on silicon reacts M -> M2Si -> MSi during a heating ramp.
# Sheet resistance R(T) at several heating rates beta determines the reduced
# rates k = K/(r*h0)^2, activation energies E, growth exponents m and layer
# sheet resistances. One heating rate leaves E and m almost inseparable;
# different heating rates separate them.
# Symbols: h0 metal thickness (nm); r1, r2 silicide thickness per consumed metal
# thickness; K1, K2 parabolic growth constants (nm^2/s); f1 fraction of metal
# consumed; f2 fraction of metal held in MSi; f^m = integral of k dt.
# Parameter vector p: ln k1, E1, m1, ln k2, E2, m2, ln R_M, aM, gM,
# ln R_1, a1, ln R_2, a2. The R values refer to 300 K, a is in 1e-3/K and
# gM in 1e-6/K^2. Energies are in eV, temperatures in K.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, least_squares
from scipy.signal import savgol_filter
from scipy.special import expn

KB = const.k / const.e
T_START, T_STOP, T_STEP = 300.0, 820.0, 2.0
TREF1, TREF2 = 550.0, 680.0
NOISE = 0.003
RATES = [0.1, 1.0, 10.0]
TEMP = np.arange(T_START, T_STOP + 0.1, T_STEP)
NAMES = ["ln k1(550 K) [k in 1/s]", "E1 [eV]", "m1", "ln k2(680 K) [k in 1/s]",
         "E2 [eV]", "m2", "ln R_M [R in ohm]", "aM [1e-3/K]", "gM [1e-6/K^2]",
         "ln R_1 [R in ohm]", "a1 [1e-3/K]", "ln R_2 [R in ohm]", "a2 [1e-3/K]"]

# Illustrative metal film on silicon; the growth constants K1 and K2 are not
# measured nickel values
H0, R1V, R2V = 30.0, 1.5, 2.2
K1REF, K2REF = 100.0, 200.0
RHO = (10.0, 20.0, 14.0)            # micro-ohm cm at 300 K
# micro-ohm cm divided by nm equals 10 ohm
TRUE = np.array([np.log(K1REF / (R1V * H0)**2), 1.5, 2.0,
                 np.log(K2REF / (R2V * H0)**2), 1.7, 2.0,
                 np.log(10 * RHO[0] / H0), 3.8, 7.0,
                 np.log(10 * RHO[1] / (R1V * H0)), 1.0,
                 np.log(10 * RHO[2] / (R2V * H0)), 2.5])
LOW = np.array([-15, .2, .5, -15, .2, .5, -3, -5, -30, -3, -.5, -3, -.5])
HIGH = np.array([10, 4, 6, 10, 4, 6, 5, 20, 60, 5, 20, 5, 20.])


def ramp_integral(T, E, tref):
    """Integral from 0 to T of exp(-E/kB*(1/T' - 1/tref)) dT'."""
    return T * expn(2, E / (KB * T)) * np.exp(E / (KB * tref))


def end_temperature(lnk, E, tref, beta, t_begin):
    base = ramp_integral(t_begin, E, tref)

    def log_progress(T):
        return lnk - np.log(beta) + np.log(ramp_integral(T, E, tref) - base)
    lo, hi = t_begin + 1.0, 3000.0
    if log_progress(lo) > 0:
        return lo
    if log_progress(hi) < 0:
        return hi
    return brentq(log_progress, lo, hi, xtol=1e-10)


def fractions(p, T, beta):
    t1 = end_temperature(p[0], p[1], TREF1, beta, T_START)
    s1 = ramp_integral(T, p[1], TREF1) - ramp_integral(T_START, p[1], TREF1)
    s2 = ramp_integral(T, p[4], TREF2) - ramp_integral(t1, p[4], TREF2)
    f1 = np.clip(np.exp(p[0]) * s1 / beta, 0, 1)**(1 / p[2])
    f2 = np.clip(np.exp(p[3]) * s2 / beta, 0, 1)**(1 / p[5])
    return f1, f2


def resistivity_factors(p, T):
    x = T - 300.0
    return (1 + 1e-3 * p[7] * x + 1e-6 * p[8] * x**2,
            1 + 1e-3 * p[10] * x, 1 + 1e-3 * p[12] * x)


def log_resistance(p, T, beta):
    f1, f2 = fractions(p, T, beta)
    qm, q1, q2 = resistivity_factors(p, T)
    G = ((1 - f1) / (np.exp(p[6]) * qm) + (f1 - f2) / (np.exp(p[9]) * q1)
         + f2 / (np.exp(p[11]) * q2))
    return -np.log(np.maximum(G, 1e-8))


def all_curves(p, rates):
    return np.concatenate([log_resistance(p, TEMP, b) for b in rates])


def jacobian(p, rates, free):
    cols = []
    for i in free:
        d = np.zeros(13)
        d[i] = 1e-4
        cols.append((all_curves(p + d, rates) - all_curves(p - d, rates)) / 2e-4)
    return np.array(cols).T / NOISE


def fit(data, rates, start, fixed=(), max_nfev=60, ftol=1e-9):
    free = [i for i in range(13) if i not in fixed]
    base = np.array(start, float)

    def full(q):
        p = base.copy()
        p[free] = q
        return p
    q0 = np.clip(base[free], LOW[free] + 1e-3, HIGH[free] - 1e-3)
    res = least_squares(lambda q: (all_curves(full(q), rates) - data) / NOISE, q0,
                        jac=lambda q: jacobian(full(q), rates, free),
                        bounds=(LOW[free], HIGH[free]), x_scale='jac',
                        max_nfev=max_nfev, ftol=ftol)
    return full(res.x), 2 * res.cost


def covariance(p, rates, fixed=()):
    free = [i for i in range(13) if i not in fixed]
    J = jacobian(p, rates, free)
    size = np.linalg.norm(J, axis=0)
    inv = np.linalg.inv(np.linalg.qr(J / size, mode='r'))
    C = np.zeros((13, 13))
    C[np.ix_(free, free)] = inv @ inv.T / np.outer(size, size)
    return C


def starting_values(data, rates):
    """Stage ends from curvature peaks, then E, k and layer resistances."""
    curves = data.reshape(len(rates), -1)
    ends = []
    for y in curves:
        curv = savgol_filter(y, 11, 2, deriv=2)
        a = TEMP[np.argmax(curv)]
        curv[np.abs(TEMP - a) < 40] = -np.inf
        ends.append(sorted([a, TEMP[np.argmax(curv)]]))
    ends = np.array(ends)
    p = np.zeros(13)
    p[2] = p[5] = 1.5
    for stage, (i, tref) in enumerate([(0, TREF1), (3, TREF2)]):
        t = ends[:, stage]
        E = -KB * np.polyfit(1 / t, np.log(np.array(rates) / t**2), 1)[0]
        p[i + 1] = E
        p[i] = np.mean(np.log(np.array(rates) * E / (KB * t**2))
                       + E / KB * (1 / t - 1 / tref))
    pools = [([], []), ([], []), ([], [])]
    for y, (t1, t2) in zip(curves, ends):
        masks = [TEMP < t1 - 80, (TEMP > t1 + 8) & (TEMP < t1 + 45), TEMP > t2 + 8]
        for pool, mask in zip(pools, masks):
            pool[0].extend(TEMP[mask] - 300)
            pool[1].extend(np.exp(y[mask]))
    c = np.polyfit(*pools[0], 2)[::-1]
    p[6:9] = np.log(c[0]), 1e3 * c[1] / c[0], 1e6 * c[2] / c[0]
    for i, pool in [(9, pools[1]), (11, pools[2])]:
        c = np.polyfit(*pool, 1)[::-1]
        p[i:i + 2] = np.log(c[0]), 1e3 * c[1] / c[0]
    return p, ends


def coupled_ramp(beta, h0, r1, r2, k1ref, k2ref, rho, T):
    """Direct integration of the atom balance with both silicides present."""
    def flux1(t, x1):
        return k1ref * np.exp(-TRUE[1] / KB * (1 / t - 1 / TREF1)) / (2 * r1 * x1)

    def flux2(t, x2):
        return k2ref * np.exp(-TRUE[4] / KB * (1 / t - 1 / TREF2)) / (4 * r2 * x2)

    def with_metal(t, y):
        x1, x2 = np.exp(y[:2])
        j1, j2 = flux1(t, x1), flux2(t, x2)
        return np.array([2 * r1 * (j1 - j2) / x1, r2 * (2 * j2 - j1) / x2, -j1]) / beta

    def without_metal(t, y):
        j2 = flux2(t, y[1])
        return np.array([-2 * r1 * j2, 2 * r2 * j2]) / beta

    def metal_gone(t, y):
        return y[2]

    def first_gone(t, y):
        return y[0]
    metal_gone.terminal = first_gone.terminal = True
    ta = 420.0
    x1 = np.sqrt(2 * r1 * flux1(ta, 1.0) * KB * ta**2 / (TRUE[1] * beta))
    x2 = 2 * x1 * flux2(ta, 1.0) / flux1(ta, 1.0)
    opts = dict(method='LSODA', rtol=1e-8, atol=1e-10, dense_output=True)
    A = solve_ivp(with_metal, (ta, 900), [np.log(x1), np.log(x2),
                  h0 - x1 / r1 - x2 / r2], events=metal_gone, **opts)
    t1, ya = A.t_events[0][0], A.y_events[0][0]
    xa = np.exp(ya[:2])
    imbalance = abs(ya[2] + xa[0] / r1 + xa[1] / r2 - h0)
    B = solve_ivp(without_metal, (t1, 1000), xa, events=first_gone, **opts)
    t2 = B.t_events[0][0]
    layers = np.zeros((3, len(T)))
    for i, t in enumerate(T):
        if t < t1:
            y = A.sol(t)
            layers[:, i] = y[2], np.exp(y[0]), np.exp(y[1])
        else:
            layers[1:, i] = B.sol(min(t, t2))
    q = resistivity_factors(TRUE, T)
    G = sum(layers[i] / (10 * rho[i] * q[i]) for i in range(3))
    return t1, t2, xa, imbalance, -np.log(G)


print(f"Film {H0:.0f} nm; r1 {R1V}, r2 {R2V}; noise {100*NOISE:.1f} %; "
      f"step {T_STEP:.0f} K; {T_START:.0f}-{T_STOP:.0f} K")
print(f"K1(550 K) {K1REF:.0f}, K2(680 K) {K2REF:.0f} nm^2/s; "
      f"rho(300 K) M, M2Si, MSi {RHO} uohm cm")

# Full coupled growth against the sequential closed form
grid = TEMP[TEMP > 430]
ode_ends, worst = [], 0.0
for b in RATES:
    t1, t2, xa, imbalance, lnr = coupled_ramp(b, H0, R1V, R2V, K1REF, K2REF, RHO, grid)
    c1 = end_temperature(TRUE[0], TRUE[1], TREF1, b, T_START)
    c2 = end_temperature(TRUE[3], TRUE[4], TREF2, b, c1)
    ratio = K2REF / K1REF * np.exp(-TRUE[4] / KB * (1 / t1 - 1 / TREF2)
                                   + TRUE[1] / KB * (1 / t1 - 1 / TREF1))
    thin = R1V / R2V * ratio * xa[0]
    dev = np.max(np.abs(lnr - log_resistance(TRUE, grid, b)))
    worst = max(worst, dev)
    assert imbalance < 1e-3 and abs(thin / xa[1] - 1) < 0.03
    assert abs(t1 - c1) < 0.3 and abs(t2 - c2) < 0.3 and dev < 0.005
    ode_ends.append((t1, t2))
    print(f"{b:4.1f} K/s: T1 {c1:.2f} K, T2 {c2:.2f} K; coupled {t1:.2f}, {t2:.2f} K; "
          f"MSi at T1 {xa[1]:.3f} nm")
print(f"Largest change of R at the grid points from early MSi growth: {100*worst:.3f} %")
ode_ends = np.array(ode_ends)
kiss = [-KB * np.polyfit(1 / t, np.log(np.array(RATES) / t**2), 1)[0]
        for t in ode_ends.T]
assert abs(kiss[0] / TRUE[1] - 1) < 0.015 and abs(kiss[1] / TRUE[4] - 1) < 0.015
print(f"E from end temperatures, ln(beta/T^2) plot: {kiss[0]:.4f}, {kiss[1]:.4f} eV")

# Thickness and volume-ratio rescaling in the full coupled equations
sh, s1, s2 = 1.2, 1.1, 0.9
orig = coupled_ramp(1.0, H0, R1V, R2V, K1REF, K2REF, RHO, grid)[4]
scaled = coupled_ramp(1.0, sh * H0, s1 * R1V, s2 * R2V, K1REF * (sh * s1)**2,
                      K2REF * (sh * s2)**2,
                      (RHO[0] * sh, RHO[1] * sh * s1, RHO[2] * sh * s2), grid)[4]
scale_error = np.max(np.abs(orig - scaled))
assert scale_error < 1e-4
print(f"Film 20 % thicker, rescaled rho and K: max change of ln R {scale_error:.1e}")

for T in (400., 500., 540., 600., 650., 700.):
    f1, f2 = fractions(TRUE, np.array([T]), 1.0)
    R = np.exp(log_resistance(TRUE, np.array([T]), 1.0))[0]
    print(f"1 K/s, {T:.0f} K: f1 {f1[0]:.4f}, f2 {f2[0]:.4f}, R {R:.3f} ohm")


def layer_contrast(T):
    q = resistivity_factors(TRUE, T)
    return np.exp(TRUE[6]) * q[0] - np.exp(TRUE[9]) * q[1]


blind_T = brentq(layer_contrast, 300, 600)
print(f"Blind temperature, R_M = R_1: {blind_T:.1f} K")

# A different activation energy with its own growth law, same single ramp
T1 = end_temperature(TRUE[0], TRUE[1], TREF1, 1.0, T_START)
E_ALT = 1.0
Tg = np.linspace(330, T1, 6000)
lnf = np.log(fractions(TRUE, Tg, 1.0)[0])


def alternative_end(beta):
    def rhs(T, y):
        tf = np.interp(y[0], lnf, Tg)
        k_true = np.exp(TRUE[0] - TRUE[1] / KB * (1 / tf - 1 / TREF1))
        return [np.exp(-E_ALT / KB * (1 / T - 1 / tf)) * k_true
                * np.exp(-TRUE[2] * y[0]) / (TRUE[2] * beta)]

    def complete(T, y):
        return y[0]
    complete.terminal = True
    s = solve_ivp(rhs, (400, 800), [np.interp(400., Tg, lnf)], method='LSODA',
                  rtol=1e-7, atol=1e-9, events=complete)
    return s.t_events[0][0]


alt1, alt10 = alternative_end(1.0), alternative_end(10.0)
goal = 10 * ramp_integral(T1, E_ALT, TREF1)
alt_formula = brentq(lambda T: np.log(ramp_integral(T, E_ALT, TREF1) / goal), 500, 900)
true10 = end_temperature(TRUE[0], TRUE[1], TREF1, 10.0, T_START)
assert abs(alt1 - T1) < 0.3 and abs(alt10 - alt_formula) < 0.5 and alt10 - true10 > 10
print(f"Law with E {E_ALT:.1f} eV: T1 {alt1:.2f} K at 1 K/s, {alt10:.2f} K at 10 K/s "
      f"(true {T1:.2f}, {true10:.2f})")

# Fit of noisy data with starting values found from the data alone
rng = np.random.default_rng(12)
clean = all_curves(TRUE, RATES)
data = clean + NOISE * rng.standard_normal(clean.size)
start, seen = starting_values(data, RATES)
best, chi2 = fit(data, RATES, start)
C = covariance(best, RATES)
sig = np.sqrt(np.diag(C))
red = chi2 / (data.size - 13)
assert abs(red - 1) < 0.2 and np.all(np.abs(best - TRUE) < 4 * sig)
print("Stage ends found from curvature [K]: "
      + "; ".join(f"{a:.0f}, {b:.0f}" for a, b in seen))
print(f"Fit: {data.size} points, chi2 per degree of freedom {red:.3f}")
for n, t, s, b, e in zip(NAMES, TRUE, start, best, sig):
    print(f"{n}: true {t:.4f}, start {s:.4f}, fit {b:.4f} +- {e:.4f}")
begin2 = best.copy()
begin2[[2, 5]] = 2.0
par, chi_par = fit(data, RATES, begin2, fixed=(2, 5))
print(f"m = 2 imposed: E1 {par[1]:.4f}, E2 {par[4]:.4f} eV; K1(550 K) "
      f"{np.exp(par[0])*(R1V*H0)**2:.2f}, K2(680 K) {np.exp(par[3])*(R2V*H0)**2:.2f} nm^2/s")

# Identifiability for equal numbers of ramps and data points
errors = {}
for label, rates in [("1, 1, 1", [1., 1., 1.]), ("0.5, 1, 2", [.5, 1., 2.]),
                     ("0.1, 1, 10", RATES)]:
    V = covariance(TRUE, rates)
    errors[label] = np.sqrt(np.diag(V))
    e = errors[label]
    print(f"Rates {label} K/s: errors E1 {e[1]:.4f} eV, m1 {e[2]:.4f}, "
          f"E2 {e[4]:.4f} eV, m2 {e[5]:.4f}")
    if label == "1, 1, 1":
        slope = V[1, 2] / V[2, 2]
        slope_formula = (TRUE[1] + 2 * KB * T1) / TRUE[2]
assert errors["1, 1, 1"][1] > 10 * errors["0.1, 1, 10"][1]
assert errors["1, 1, 1"][4] > 5 * errors["0.1, 1, 10"][4]
assert abs(slope / slope_formula - 1) < 0.05
fixed_error = np.sqrt(np.diag(covariance(TRUE, [1., 1., 1.], fixed=(2, 5))))
print(f"Rates 1, 1, 1 K/s with m = 2 known: errors E1 {fixed_error[1]:.4f}, "
      f"E2 {fixed_error[4]:.4f} eV")
print(f"Weak direction dE1/dm1: covariance {slope:.4f}, formula {slope_formula:.4f} eV")

# Wrong exponent m1 = 1 forced on noise-free diffusion-limited data
E_pred = TRUE[1] / 2 - KB * T1
wrong = TRUE.copy()
wrong[1], wrong[2] = E_pred, 1.0
wrong[0] = -np.log(ramp_integral(T1, E_pred, TREF1))
one, chi_one = fit(all_curves(TRUE, [1.0]), [1.0], wrong, fixed=(2,))
other = TRUE.copy()
other[2] = 1.0
trials = [fit(clean, RATES, s, fixed=(2,)) for s in (wrong, other)]
three, chi_three = min(trials, key=lambda z: z[1])
assert abs(one[1] - E_pred) < 0.04 and chi_one < 4 and chi_three > 100
print(f"m1 = 1 forced, one ramp: E1 {one[1]:.4f} eV (formula {E_pred:.4f}), "
      f"chi2 rise {chi_one:.3f}")
print(f"m1 = 1 forced, three rates: E1 {three[1]:.4f} eV, chi2 rise {chi_three:.0f}")

# Repeated noisy experiments against the predicted errors
repeats = np.array([fit(clean + NOISE * rng.standard_normal(clean.size), RATES, TRUE,
                        max_nfev=12, ftol=1e-6)[0] for _ in range(30)])
scatter = repeats.std(axis=0, ddof=1)
for i in (1, 2, 4, 5):
    assert 0.6 < scatter[i] / errors["0.1, 1, 10"][i] < 1.5
print(f"Scatter of {len(repeats)} refits: E1 {scatter[1]:.4f} eV, m1 {scatter[2]:.4f}, "
      f"E2 {scatter[4]:.4f} eV, m2 {scatter[5]:.4f}")

# Loss of information when the blind temperature coincides with T1
blind = TRUE.copy()
q = resistivity_factors(TRUE, T1)
blind[9] = TRUE[6] + np.log(q[0] / q[1])
blind_error = np.sqrt(np.diag(covariance(blind, RATES)))[1]
assert blind_error > 1.3 * errors["0.1, 1, 10"][1]
print(f"Blind temperature moved to T1 (1 K/s): error E1 {blind_error:.4f} eV")

# Bias from effects absent in the fitted model
LAG, PATH, ROUGH = 0.2, 5.0, 0.05
lagged = np.concatenate([log_resistance(TRUE, TEMP - b * LAG, b) for b in RATES])
scattered, uneven = [], []
for b in RATES:
    f1, f2 = fractions(TRUE, TEMP, b)
    qm, q1, q2 = resistivity_factors(TRUE, TEMP)
    h = H0 * (1 - f1)
    metal = h**2 / (h + 0.375 * PATH / qm) / (10 * RHO[0] * qm)
    G = metal + (f1 - f2) / (np.exp(TRUE[9]) * q1) + f2 / (np.exp(TRUE[11]) * q2)
    scattered.append(-np.log(G))
    G = 0
    for sign in (-1, 1):
        p = TRUE.copy()
        p[[0, 3]] -= 2 * np.log(1 + sign * ROUGH)
        G = G + 0.5 * np.exp(-log_resistance(p, TEMP, b))
    uneven.append(-np.log(G))
for label, d in [(f"thermometer lead {LAG} s", lagged),
                 (f"surface scattering, path {PATH:.0f} nm", np.concatenate(scattered)),
                 (f"front uneven by {100*ROUGH:.0f} %", np.concatenate(uneven))]:
    p, c = fit(d, RATES, TRUE)
    print(f"Bias, {label}: E1 {p[1]-TRUE[1]:+.4f} eV, m1 {p[2]-TRUE[2]:+.4f}, "
          f"E2 {p[4]-TRUE[4]:+.4f} eV, m2 {p[5]-TRUE[5]:+.4f}")
flat = TRUE.copy()
flat[7], flat[8] = 5.3, 0.0
p, c = fit(clean, RATES, flat, fixed=(8,))
print(f"Bias, metal curvature omitted: E1 {p[1]-TRUE[1]:+.4f} eV, "
      f"m1 {p[2]-TRUE[2]:+.4f}, chi2 rise {c:.0f}")

# Intrinsic silicon in parallel, contact resistance neglected: an upper bound for
# undoped silicon only, since doped silicon can conduct much better
T = T_STOP
gap = 1.17 - 4.73e-4 * T**2 / (T + 636)          # rough band gap, eV
dos = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5
carriers = dos * (1.1 * 1.0)**0.75 * np.exp(-gap / (2 * KB * T))
mobility = 0.185 * (T / 300)**-2.3               # rough electron plus hole sum
sigma_si = const.e * carriers * mobility
film_R = np.exp(log_resistance(TRUE, np.array([T]), 1.0))[0]
SI_LAYER, SI_PER_M = 100.0, 1.83
left = SI_LAYER - SI_PER_M * H0
assert left > 0
thin_shunt = sigma_si * left * 1e-9 * film_R
wafer_shunt = sigma_si * 0.5e-3 * film_R
assert thin_shunt < NOISE < wafer_shunt
print(f"Silicon used {SI_PER_M*H0:.1f} of {SI_LAYER:.0f} nm; at {T:.0f} K conductivity "
      f"{sigma_si:.0f} S/m, film R {film_R:.3f} ohm")
print(f"Silicon/film conductance: thin layer {100*thin_shunt:.4f} %, "
      f"0.5 mm wafer {100*wafer_shunt:.0f} %")
print("verified")
```

Running it gives:

```
Film 30 nm; r1 1.5, r2 2.2; noise 0.3 %; step 2 K; 300-820 K
K1(550 K) 100, K2(680 K) 200 nm^2/s; rho(300 K) M, M2Si, MSi (10.0, 20.0, 14.0) uohm cm
 0.1 K/s: T1 517.73 K, T2 632.66 K; coupled 517.72, 632.66 K; MSi at T1 0.050 nm
 1.0 K/s: T1 553.50 K, T2 679.83 K; coupled 553.49, 679.83 K; MSi at T1 0.066 nm
10.0 K/s: T1 594.41 K, T2 734.32 K; coupled 594.38, 734.32 K; MSi at T1 0.088 nm
Largest change of R at the grid points from early MSi growth: 0.096 %
E from end temperatures, ln(beta/T^2) plot: 1.4975, 1.6962 eV
Film 20 % thicker, rescaled rho and K: max change of ln R 2.1e-08
1 K/s, 400 K: f1 0.0017, f2 0.0000, R 4.833 ohm
1 K/s, 500 K: f1 0.1684, f2 0.0000, R 6.499 ohm
1 K/s, 540 K: f1 0.6589, f2 0.0000, R 6.107 ohm
1 K/s, 600 K: f1 1.0000, f2 0.1251, R 5.402 ohm
1 K/s, 650 K: f1 1.0000, f2 0.4913, R 4.801 ohm
1 K/s, 700 K: f1 1.0000, f2 1.0000, R 4.242 ohm
Blind temperature, R_M = R_1: 404.3 K
Law with E 1.0 eV: T1 553.50 K at 1 K/s, 615.12 K at 10 K/s (true 553.50, 594.41)
Stage ends found from curvature [K]: 520, 634; 556, 678; 594, 736
Fit: 783 points, chi2 per degree of freedom 0.985
ln k1(550 K) [k in 1/s]: true -3.0082, start -3.1353, fit -2.9978 +- 0.0081
E1 [eV]: true 1.5000, start 1.5599, fit 1.5005 +- 0.0044
m1: true 2.0000, start 1.5000, fit 1.9799 +- 0.0173
ln k2(680 K) [k in 1/s]: true -3.0810, start -3.1669, fit -3.0735 +- 0.0051
E2 [eV]: true 1.7000, start 1.6953, fit 1.6966 +- 0.0034
m2: true 2.0000, start 1.5000, fit 1.9870 +- 0.0141
ln R_M [R in ohm]: true 1.2040, start 1.2002, fit 1.2046 +- 0.0006
aM [1e-3/K]: true 3.8000, start 4.0209, fit 3.7948 +- 0.0188
gM [1e-6/K^2]: true 7.0000, start 5.4607, fit 6.9598 +- 0.0989
ln R_1 [R in ohm]: true 1.4917, start 1.4657, fit 1.4919 +- 0.0037
a1 [1e-3/K]: true 1.0000, start 0.9365, fit 0.9985 +- 0.0180
ln R_2 [R in ohm]: true 0.7520, start 0.7503, fit 0.7523 +- 0.0038
a2 [1e-3/K]: true 2.5000, start 2.5084, fit 2.4988 +- 0.0183
m = 2 imposed: E1 1.5028, E2 1.6983 eV; K1(550 K) 100.93, K2(680 K) 201.23 nm^2/s
Rates 1, 1, 1 K/s: errors E1 14.6686 eV, m1 18.4433, E2 1.3648 eV, m2 1.4580
Rates 0.5, 1, 2 K/s: errors E1 0.0136 eV, m1 0.0231, E2 0.0108 eV, m2 0.0332
Rates 0.1, 1, 10 K/s: errors E1 0.0044 eV, m1 0.0175, E2 0.0034 eV, m2 0.0144
Rates 1, 1, 1 K/s with m = 2 known: errors E1 0.0302, E2 0.0867 eV
Weak direction dE1/dm1: covariance 0.7953, formula 0.7977 eV
m1 = 1 forced, one ramp: E1 0.6996 eV (formula 0.7023), chi2 rise 0.001
m1 = 1 forced, three rates: E1 1.4289 eV, chi2 rise 5210
Scatter of 30 refits: E1 0.0053 eV, m1 0.0119, E2 0.0031 eV, m2 0.0160
Blind temperature moved to T1 (1 K/s): error E1 0.0117 eV
Bias, thermometer lead 0.2 s: E1 -0.0342 eV, m1 -0.0949, E2 -0.0282 eV, m2 -0.0417
Bias, surface scattering, path 5 nm: E1 +0.0242 eV, m1 -0.0702, E2 -0.0001 eV, m2 -0.0075
Bias, front uneven by 5 %: E1 -0.0016 eV, m1 +0.0085, E2 -0.0004 eV, m2 +0.0143
Bias, metal curvature omitted: E1 -0.0342 eV, m1 -0.7517, chi2 rise 6114
Silicon used 54.9 of 100 nm; at 820 K conductivity 426 S/m, film R 4.879 ohm
Silicon/film conductance: thin layer 0.0094 %, 0.5 mm wafer 104 %
verified
```
